# Why small-polaron absorption peaks near four times the hopping barrier: test program

```python
"""Optical absorption and thermal hopping of a symmetric small polaron.

Result under test: for small transfer integral J and classical nuclei, the
vertical gap is lam, the hopping barrier is lam/4, and the ac conductivity
has its maximum at (lam/2)*(1+sqrt(1-8kT/lam)), close to lam-2kT.
Symbols: lam = reorganization energy, J = transfer integral, w = phonon
energy, kT = thermal energy (all eV); a = hop length (m).
G(E) = normalized density of vertical energy gaps (1/eV).
The pair of sites is also diagonalized with its vibration on a real-space
grid, and its absorption is computed from the dipole operator.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq, minimize, minimize_scalar

kB = const.k / const.e
hbar = const.hbar / const.e
lam, J, a, T = 1.2, 0.02, 0.30e-9, 300.0
w_film, w_slow, offset = 0.06, 0.01, 0.10
kT = kB * T
barrier = lam / 4


def gap_density(E):
    return np.exp(-(E - lam)**2 / (4*lam*kT)) / np.sqrt(4*np.pi*lam*kT)


def pair_formula(E):
    """Optical mobility of one pair in units of e*a^2/hbar."""
    return np.pi * J**2 * gap_density(E) * (1 - np.exp(-E/kT)) / E


# Barrier and vertical gap from the two separate site displacements
stiffness = 20.0                       # eV per square angstrom, arbitrary
force = np.sqrt(stiffness * lam)       # makes the binding energy lam/2


def site_energy(u, site):
    return 0.5*stiffness*(u[0]**2 + u[1]**2) - force*u[site]


relaxed = minimize(site_energy, [0.1, 0.1], args=(0,))
crossing = minimize_scalar(lambda u: site_energy((u, u), 0))
barrier_num = crossing.fun - relaxed.fun
vertical_num = site_energy(relaxed.x, 1) - relaxed.fun
assert abs(barrier_num - barrier) < 1e-5
assert abs(vertical_num - lam) < 1e-4


# Lower adiabatic surface at finite J
def lower_surface(x):
    mean = 0.5*lam*(x**2 + (1-x)**2)
    return mean - 0.5*np.sqrt((lam*(1-2*x))**2 + 4*J**2)


well = minimize_scalar(lower_surface, bounds=(-0.2, 0.4), method="bounded",
                       options={"xatol": 1e-10})
barrier_J = lower_surface(0.5) - well.fun
gap_J = np.sqrt((lam*(1-2*well.x))**2 + 4*J**2)
assert abs(barrier_J - (lam/4 - J + J**2/lam)) < 1e-8
assert abs(gap_J - lam) < 1e-5

# Unequal sites: uphill hop by the energy offset
x_cross = brentq(lambda x: lam*x**2 - offset - lam*(x-1)**2, 0, 1)
barrier_offset = lam * x_cross**2
gap_offset = offset + lam              # second well evaluated at x = 0
assert abs(barrier_offset - (lam+offset)**2/(4*lam)) < 1e-10


def vibration_grid(w, reach, step):
    """Kinetic matrix and both wells in the dimensionless coordinate q."""
    shift = np.sqrt(2*lam/w)
    q = np.arange(-reach, shift + reach, step)
    d = np.arange(len(q))[:, None] - np.arange(len(q))[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = w * np.where(d % 2 == 0, 1.0, -1.0) / (step*safe)**2
    np.fill_diagonal(kinetic, w*np.pi**2/(6*step**2))
    return kinetic, 0.5*w*q**2, 0.5*w*(q-shift)**2


def overlap_lines(grid):
    kinetic, V1, V2 = grid
    e1, u1 = eigh(kinetic + np.diag(V1))
    e2, u2 = eigh(kinetic + np.diag(V2))
    return e1, e2[None, :] - e1[:, None], (u1.T @ u2)**2


def thermal_lines(lines, temperature):
    e1, gaps, overlaps = lines
    p = np.exp(-(e1-e1[0])/(kB*temperature))
    return gaps, (p/p.sum())[:, None] * overlaps


def resonance_density(lines, w, temperature):
    gaps, weights = thermal_lines(lines, temperature)
    return weights[np.abs(gaps) < w/2].sum() / w


def rate_slope(lines, w):
    """Minus d ln(rate)/d(1/kT), by a central difference."""
    b1, b2 = 1/(kB*(T+5)), 1/(kB*(T-5))
    g1 = resonance_density(lines, w, T+5)
    g2 = resonance_density(lines, w, T-5)
    return -(np.log(g2)-np.log(g1))/(b2-b1)


grid_slow = vibration_grid(w_slow, 23.0, 0.13)
grid_film = vibration_grid(w_film, 12.0, 0.20)
lines_slow, lines_film = overlap_lines(grid_slow), overlap_lines(grid_film)

# Mean and variance of the vertical gaps
variances = []
for w, lines in ((w_slow, lines_slow), (w_film, lines_film)):
    gaps, weights = thermal_lines(lines, T)
    mean_gap = np.sum(weights*gaps)
    variance = np.sum(weights*(gaps-mean_gap)**2)
    assert abs(mean_gap - lam) < 1e-4
    assert abs(variance/(lam*w/np.tanh(w/(2*kT))) - 1) < 1e-3
    variances.append(variance)
assert abs(variances[0]/(2*lam*kT) - 1) < 0.02   # slow mode is classical

# Thermal rate: slow mode against the classical law
G0_slow = resonance_density(lines_slow, w_slow, T)
slope_slow = rate_slope(lines_slow, w_slow)
assert abs(G0_slow/gap_density(0.0) - 1) < 0.06  # leftover quantum effect
assert abs(slope_slow + kT/2 - barrier) < 0.005

# Thermal rate: film phonon against the quantum saddle-point law
G0_film = resonance_density(lines_film, w_film, T)
exponent = lam/w_film*np.tanh(w_film/(4*kT))
G0_saddle = np.exp(-exponent)*np.sqrt(
    np.sinh(w_film/(2*kT))/(2*np.pi*lam*w_film))
assert abs(G0_film/G0_saddle - 1) < 0.02         # next saddle-point term
slope_film = rate_slope(lines_film, w_film)
slope_formula = (barrier/np.cosh(w_film/(4*kT))**2
                 - w_film/4/np.tanh(w_film/(2*kT)))
assert abs(slope_film - slope_formula) < 0.003


def pair_absorption(grid, smoothing, width=0.001):
    """Dipole absorption of the diagonalized pair, units e*a^2/hbar."""
    kinetic, V1, V2 = grid
    n = len(V1)
    H = np.zeros((2*n, 2*n))
    H[:n, :n] = kinetic + np.diag(V1)
    H[n:, n:] = kinetic + np.diag(V2)
    H[:n, n:] = H[n:, :n] = J*np.eye(n)
    e, v = eigh(H)
    side = np.r_[np.ones(n), -np.ones(n)]
    dipole = v.T @ (side[:, None]*v)
    p = np.exp(-(e-e[0])/kT)
    p /= p.sum()
    dE = e[None, :] - e[:, None]
    strength = np.pi/4*dipole**2*dE*(p[:, None]-p[None, :])
    up = (dE > 0) & (dE < 3)
    edges = np.linspace(0, 3, int(round(3/width))+1)
    hist, _ = np.histogram(dE[up], bins=edges, weights=strength[up])
    return (edges[1:]+edges[:-1])/2, gaussian_filter1d(
        hist/width, smoothing/width)


def peak_above(E, spectrum, start=0.25):
    chosen = np.where(E > start)[0]
    return E[chosen[np.argmax(spectrum[chosen])]]


peak = lam/2*(1+np.sqrt(1-8*kT/lam))
E_axis, absorb_slow = pair_absorption(grid_slow, 2*w_slow)
peak_slow = peak_above(E_axis, absorb_slow)
height_slow = np.interp(peak, E_axis, absorb_slow)
assert abs(peak_slow - peak) < 0.006
assert abs(height_slow/pair_formula(peak) - 1) < 0.04
tail_exact = np.interp(barrier, E_axis, absorb_slow)/height_slow
tail_formula = pair_formula(barrier)/pair_formula(peak)
# far tail: smoothing and finite w each enter at a few percent, finite J less
assert abs(tail_exact/tail_formula - 1) < 0.20
assert np.all(np.diff(absorb_slow[250:1101:50]) > 0)
fine = np.linspace(0.005, peak-0.005, 2000)
assert np.all(np.diff(pair_formula(fine)) > 0)

E_axis, absorb_film = pair_absorption(grid_film, w_film)
peak_film = peak_above(E_axis, absorb_film)
var_film = variances[1]
peak_film_estimate = (lam/2*(1+np.sqrt(1-4*var_film/lam**2))
                      - w_film/2*np.tanh(w_film/(2*kT)))
assert abs(peak_film - peak_film_estimate) < 0.015

# Worked example: chain mobility, two bonds per site
prefactor = 2*np.pi*J**2/hbar/np.sqrt(4*np.pi*lam*kT)
rate = prefactor*np.exp(-barrier/kT)
mobility_dc = a**2*rate/kT*1e4
mobility_peak = 2*a**2/hbar*pair_formula(peak)*1e4
mobility_low = 2*a**2/hbar*pair_formula(1e-6)*1e4
assert abs(mobility_low/mobility_dc - 1) < 1e-3
attempt = w_film/(2*np.pi*hbar)
fwhm = 4*np.sqrt(np.log(2)*lam*kT)
half = [gap_density(lam+s*fwhm/2)/gap_density(lam) for s in (-1, 1)]
assert np.allclose(half, 0.5)
nm_eV = const.h*const.c/const.e*1e9


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (illustrative model values, not measured TiO2 data)")
show("reorganization energy", lam, "eV", ".2f")
show("polaron binding energy", lam/2, "eV", ".2f")
show("transfer integral", J, "eV", ".3f")
show("hop length", a*1e9, "nm", ".2f")
show("film phonon energy", w_film, "eV", ".3f")
show("slow test phonon energy", w_slow, "eV", ".3f")
show("temperature", T, "K", ".0f")
show("thermal energy", kT, "eV", ".5f")
print("CLASSICAL NUCLEI, SMALL J")
show("barrier from site displacements", barrier_num, "eV")
show("vertical gap from site displacements", vertical_num, "eV")
show("conductivity maximum, formula", peak, "eV")
show("lam - 2kT", lam-2*kT, "eV")
show("maximum / barrier", peak/barrier, "", ".3f")
show("maximum, diagonalized pair, slow phonon", peak_slow, "eV")
show("pair height at maximum / formula", height_slow/pair_formula(peak))
show("wavelength at maximum", nm_eV/peak, "nm", ".0f")
show("wavelength at barrier energy", nm_eV/barrier, "nm", ".0f")
show("full width at half maximum of G", fwhm, "eV", ".3f")
show("absorption at barrier energy / maximum, formula", tail_formula,
     "", ".3e")
show("same ratio, diagonalized pair", tail_exact, "", ".3e")
show("hop prefactor", prefactor, "1/s", ".3e")
show("hop rate to one neighbour", rate, "1/s", ".3e")
show("dc mobility", mobility_dc, "cm2/Vs", ".3e")
show("ac mobility at maximum", mobility_peak, "cm2/Vs", ".3e")
show("slow phonon rate slope + kT/2", slope_slow+kT/2, "eV")
print("NEGLECTED EFFECTS")
show("barrier at finite J", barrier_J, "eV")
show("vertical gap at finite J", gap_J, "eV")
show("vertical gap / finite-J barrier", gap_J/barrier_J, "", ".3f")
show("film phonon: conductivity maximum", peak_film, "eV", ".3f")
show("film phonon: smoothing width used", w_film, "eV", ".3f")
show("film phonon: hopping exponent", exponent, "", ".3f")
show("classical hopping exponent", barrier/kT, "", ".3f")
show("film phonon: rate / classical rate", G0_film/gap_density(0.0),
     "", ".2f")
show("film phonon: rate slope", slope_film, "eV")
show("film phonon: mobility slope", slope_film-kT, "eV")
show("film phonon: maximum / mobility slope",
     peak_film/(slope_film-kT), "", ".2f")
show("site offset", offset, "eV", ".2f")
show("uphill barrier with offset", barrier_offset, "eV")
show("uphill vertical gap with offset", gap_offset, "eV")
show("uphill gap / barrier", gap_offset/barrier_offset, "", ".3f")
show("vibration frequency", attempt, "1/s", ".3e")
show("hop prefactor / vibration frequency", prefactor/attempt, "", ".3f")
print("checks complete")
```

Printed output:

```
INPUTS (illustrative model values, not measured TiO2 data)
reorganization energy: 1.20 eV
polaron binding energy: 0.60 eV
transfer integral: 0.020 eV
hop length: 0.30 nm
film phonon energy: 0.060 eV
slow test phonon energy: 0.010 eV
temperature: 300 K
thermal energy: 0.02585 eV
CLASSICAL NUCLEI, SMALL J
barrier from site displacements: 0.3000 eV
vertical gap from site displacements: 1.2000 eV
conductivity maximum, formula: 1.1459 eV
lam - 2kT: 1.1483 eV
maximum / barrier: 3.820
maximum, diagonalized pair, slow phonon: 1.1455 eV
pair height at maximum / formula: 0.9883
wavelength at maximum: 1082 nm
wavelength at barrier energy: 4133 nm
full width at half maximum of G: 0.587 eV
absorption at barrier energy / maximum, formula: 5.720e-03
same ratio, diagonalized pair: 6.181e-03
hop prefactor: 6.115e+12 1/s
hop rate to one neighbour: 5.580e+07 1/s
dc mobility: 1.943e-06 cm2/Vs
ac mobility at maximum: 4.691e-03 cm2/Vs
slow phonon rate slope + kT/2: 0.2970 eV
NEGLECTED EFFECTS
barrier at finite J: 0.2803 eV
vertical gap at finite J: 1.2000 eV
vertical gap / finite-J barrier: 4.281
film phonon: conductivity maximum: 1.098 eV
film phonon: smoothing width used: 0.060 eV
film phonon: hopping exponent: 10.457
classical hopping exponent: 11.605
film phonon: rate / classical rate: 3.54
film phonon: rate slope: 0.1993 eV
film phonon: mobility slope: 0.1735 eV
film phonon: maximum / mobility slope: 6.33
site offset: 0.10 eV
uphill barrier with offset: 0.3521 eV
uphill vertical gap with offset: 1.3000 eV
uphill gap / barrier: 3.692
vibration frequency: 1.451e+13 1/s
hop prefactor / vibration frequency: 0.422
checks complete
```
